# Regularised fluorine depth profiles from angle-resolved photoemission: a program that tests the result

```python
"""
Result under test: angle-resolved photoemission fixes only a smooth fluorine
depth profile. Unregularised least squares amplifies 1% noise enormously;
nonnegative Tikhonov inversion keeps the response bounded but has bias.

Signal: b(theta) = p * integral c(z) exp(-p z) dz, p = 1/(lambda cos(theta)),
normalised to a uniform reference of unit density at the same angle.
c: F atoms per nm^3; z: depth in nm; theta: angle from the surface normal.
M, y: layer matrix and data divided by the noise standard deviations.
D: difference matrix, |D x|^2 approximates integral (dc/dz)^2 dz.
alpha: smoothing weight in nm^7.
"""
import numpy as np
from mpmath import mp
from scipy import constants
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expn, expit

rng = np.random.default_rng(20)
density, edge_depth, edge_width = 40.0, 2.5, 0.3
attenuation, depth_range, layers = 2.5, 6.0, 12
noise_level, allowance, draws = 0.01, 3.0, 150
angles = np.arange(0, 66, 5)
cosines = np.cos(np.radians(angles))


def profile(z):
    return density * expit((edge_depth - z) / edge_width)


nodes, weights = np.polynomial.legendre.leggauss(240)
quad_z, quad_w = 6.0 * (nodes + 1), 6.0 * weights


def continuous_signal(mu, length=attenuation):
    p = 1 / (length * np.atleast_1d(mu))
    return p * (np.exp(-np.outer(p, quad_z)) @ (quad_w * profile(quad_z)))


def layer_matrix(n, total=depth_range, length=attenuation):
    edges = np.linspace(0, total, n + 1)
    decay = np.exp(-edges[None, :] / (length * cosines[:, None]))
    return decay[:, :-1] - decay[:, 1:]


def difference_matrix(n):
    return (np.eye(n, k=1) - np.eye(n)) / np.sqrt(depth_range / n)


def nonnegative_fit(matrix, data):
    """Active-set least squares with every unknown >= 0."""
    n = matrix.shape[1]
    x, passive = np.zeros(n), np.zeros(n, dtype=bool)
    tolerance = 1e-9 * np.max(np.abs(matrix.T @ data))

    def solve_passive():
        s = np.zeros(n)
        if passive.any():
            s[passive] = np.linalg.lstsq(matrix[:, passive], data,
                                         rcond=None)[0]
        return s

    for _ in range(600):
        descent = matrix.T @ (data - matrix @ x)
        descent[passive] = -np.inf
        entered = False
        while descent.max() > tolerance:
            new = int(np.argmax(descent))
            passive[new] = True
            trial = solve_passive()
            if trial[new] > 0:
                entered = True
                break
            passive[new] = False
            descent[new] = -np.inf
        if not entered:
            return x
        while passive.any() and trial[passive].min() <= 0:
            bad = passive & (trial <= 0)
            step = np.min(x[bad] / (x[bad] - trial[bad]))
            x = x + step * (trial - x)
            passive &= x > 1e-12
            x[~passive] = 0
            trial = solve_passive()
        x = trial
    return x


def optimality_violation(matrix, data, x):
    g = matrix.T @ (data - matrix @ x)
    inside = np.max(np.abs(g[x > 0])) if np.any(x > 0) else 0.0
    return max(g.max(), inside) / np.max(np.abs(matrix.T @ data))


def misfit(matrix, data, x):
    return np.sum((matrix @ x - data) ** 2)


def stacked(matrix, data, smoother, alpha):
    return (np.vstack([matrix, np.sqrt(alpha) * smoother]),
            np.concatenate([data, np.zeros(len(smoother))]))


def smoothest_fit(matrix, data, smoother):
    """Raise the best nonnegative misfit by the allowance."""
    free = nonnegative_fit(matrix, data)
    target = misfit(matrix, data, free) + allowance

    def excess(log_alpha):
        x = nonnegative_fit(*stacked(matrix, data, smoother, 10**log_alpha))
        return misfit(matrix, data, x) - target

    alpha = 10 ** brentq(excess, -7, 4, xtol=1e-4)
    return free, alpha, nonnegative_fit(*stacked(matrix, data, smoother, alpha))


# Synthetic data and the layer kernel
clean = continuous_signal(cosines)
fine_mid = (np.arange(2400) + 0.5) * 12.0 / 2400
fine_signal = layer_matrix(2400, 12.0) @ profile(fine_mid)
assert np.max(np.abs(fine_signal / clean - 1)) < 2e-5
sigma = noise_level * clean
h = depth_range / layers
centres = (np.arange(layers) + 0.5) * h
sub = (np.arange(layers * 200) + 0.5) * h / 200
truth = profile(sub).reshape(layers, 200).mean(axis=1)
M = layer_matrix(layers) / sigma[:, None]
D = difference_matrix(layers)
grid_error = np.max(np.abs(layer_matrix(layers) @ truth / clean - 1))
gaussians = rng.standard_normal((draws, len(angles)))
data_sets = clean / sigma + gaussians

# Attenuation of logarithmic depth modulations, by direct quadrature


def transmitted(w):
    return np.sqrt(np.pi * w / np.sinh(np.pi * w))


u = np.arange(-40, 6, 0.005)
for w in (0.7, 2.0, 4.0):
    direct = abs(np.sum(np.exp(1j * w * u + u - np.exp(u))) * 0.005)
    assert abs(direct / transmitted(w) - 1) < 1e-7
w_limit = brentq(lambda w: transmitted(w) - noise_level, 0.1, 10)

# Unregularised inversion in high precision, so that rounding plays no part
mp.dps = 100


def precise_system(n):
    a = mp.matrix(len(angles), n)
    for i, angle in enumerate(angles):
        p = 1 / (mp.mpf(attenuation) * mp.cos(mp.pi * int(angle) / 180))
        for j in range(n):
            top = mp.mpf(depth_range) * j / n
            bottom = mp.mpf(depth_range) * (j + 1) / n
            a[i, j] = (mp.exp(-p * top) - mp.exp(-p * bottom)) / float(sigma[i])
    return a, (a.T * a) ** -1


layer_counts = (2, 3, 4, 6, layers)
raw_scatter = {}
for n in layer_counts:
    a_precise, covariance = precise_system(n)
    raw_scatter[n] = float(mp.sqrt(sum(covariance[j, j]
                                       for j in range(n)) / n))
for i in range(layers):
    for j in range(layers):
        assert covariance[i, j] * (-1) ** (i + j) > 0
truth_precise = mp.matrix([float(v) for v in truth])
recovered = covariance * (a_precise.T * (a_precise * truth_precise))
control_error = max(abs(recovered[j] - truth_precise[j])
                    for j in range(layers))
assert control_error < mp.mpf(10) ** -20
noise_vector = mp.matrix([float(v) for v in gaussians[0]])
noise_image = covariance * (a_precise.T * noise_vector)
raw_profile = np.array([float(truth_precise[j] + noise_image[j])
                        for j in range(layers)])
raw_gain = float(mp.sqrt(max(mp.eigsy(covariance, eigvals_only=True))))
M4 = layer_matrix(4) / sigma[:, None]
samples = np.linalg.lstsq(M4, rng.standard_normal((len(angles), 6000)),
                          rcond=None)[0]
sampled_scatter = np.sqrt(np.mean(samples**2))
assert abs(sampled_scatter / raw_scatter[4] - 1) < 0.05

# Regularised inversion for many noise draws
estimates, plain, free_fits, alphas, truth_excess = [], [], [], [], []
column_bound_ratio = 0.0
for y in data_sets:
    free, alpha, x = smoothest_fit(M, y, D)
    big_matrix, big_data = stacked(M, y, D, alpha)
    assert optimality_violation(M, y, free) < 1e-6
    assert optimality_violation(big_matrix, big_data, x) < 1e-7
    bound = np.linalg.norm(y) / np.linalg.norm(M, axis=0)
    column_bound_ratio = max(column_bound_ratio, np.max(free / bound))
    if misfit(M, y, truth) <= misfit(M, y, x):
        assert np.sum((D @ x)**2) <= np.sum((D @ truth)**2) * (1 + 1e-8)
    estimates.append(x)
    free_fits.append(free)
    alphas.append(alpha)
    truth_excess.append(misfit(M, y, truth) - misfit(M, y, free))
    plain.append(np.linalg.lstsq(big_matrix, big_data, rcond=None)[0])
assert column_bound_ratio <= 1 + 1e-9
estimates, plain, free_fits = map(np.array, (estimates, plain, free_fits))
mean_profile, scatter = estimates.mean(axis=0), estimates.std(axis=0, ddof=1)


def rms_error(profiles):
    return np.sqrt(np.mean((profiles - truth) ** 2))


assert rms_error(estimates) < 0.25 * density
assert raw_scatter[layers] > 1e6 * rms_error(estimates)

# Stability at fixed smoothing, including changes of the active layers
alpha0 = alphas[0]
H = M.T @ M + alpha0 * D.T @ D
h_min = np.linalg.eigvalsh(H)[0]
d_min = np.linalg.eigvalsh(D.T @ D)[0]
assert abs(d_min * h / (4 * np.sin(np.pi / (4 * layers + 2))**2) - 1) < 1e-9
assert h_min >= alpha0 * d_min * (1 - 1e-9)
stability_ratio = 0.0
for y in data_sets[1:41]:
    x = nonnegative_fit(*stacked(M, y, D, alpha0))
    change = np.linalg.norm(x - estimates[0])
    limit = np.linalg.norm(y - data_sets[0]) / np.sqrt(h_min)
    stability_ratio = max(stability_ratio, change / limit)
assert stability_ratio <= 1 + 1e-8

# Grid refinement at the same smoothing weight
M48 = layer_matrix(48) / sigma[:, None]
fine = nonnegative_fit(*stacked(M48, data_sets[0], difference_matrix(48),
                                alpha0))
grid_change = np.max(np.abs(fine.reshape(layers, 4).mean(axis=1)
                            - estimates[0]))
assert grid_change < 2.0

# Dose and mean depth
true_dose = np.sum(quad_w * profile(quad_z))
true_depth = np.sum(quad_w * quad_z * profile(quad_z)) / true_dose
doses = h * estimates.sum(axis=1)
mean_depths = estimates @ centres / estimates.sum(axis=1)

# Wrong attenuation length
M_long = layer_matrix(layers, length=1.1 * attenuation) / sigma[:, None]
_, _, stretched = smoothest_fit(M_long, data_sets[0], D)
dose_ratio = h * stretched.sum() / doses[0]
depth_ratio = (stretched @ centres / stretched.sum()) / mean_depths[0]
assert abs(dose_ratio - 1.1) < 0.04

# Finite acceptance: uniform average over +-5 degrees
offsets, offset_weights = np.polynomial.legendre.leggauss(12)
accepted = sum(0.5 * wt * continuous_signal(np.cos(np.radians(angles + 5 * s)))
               for s, wt in zip(offsets, offset_weights))
acceptance_error = np.max(np.abs(accepted / clean - 1))

# Elastic scattering: isotropic transport with a rough albedo
albedo, cell = 0.1, 0.02
tau = (np.arange(700) + 0.5) * cell
distance = np.abs(tau[:, None] - tau[None, :])
kernel = (expn(2, np.abs(distance - cell / 2))
          - expn(2, distance + cell / 2))
np.fill_diagonal(kernel, 2 * (1 - expn(2, cell / 2)))
escape = np.linalg.solve(np.eye(len(tau)) - 0.5 * albedo * kernel,
                         np.exp(-tau[:, None] / cosines[None, :]))
mu_nodes, mu_weights = 0.5 * (nodes + 1), 0.5 * weights
H_nodes = np.ones_like(mu_nodes)


def h_update(mu, values):
    integral = (1 / (mu[:, None] + mu_nodes[None, :])) @ (mu_weights * values)
    return 1 / (1 - 0.5 * albedo * mu * integral)


for _ in range(60):
    H_nodes = h_update(mu_nodes, H_nodes)
H_exit = h_update(cosines, H_nodes)
uniform_exit = escape.sum(axis=0) * cell / cosines * np.sqrt(1 - albedo)
assert np.max(np.abs(uniform_exit / H_exit - 1)) < 2e-3
scattered = (profile(tau * attenuation) @ escape) / escape.sum(axis=0)
best = minimize_scalar(
    lambda s: np.sum((continuous_signal(cosines, s) / scattered - 1)**2),
    bounds=(1.5, 4.0), method="bounded", options={"xatol": 1e-8})
scattering_error = np.max(np.abs(
    continuous_signal(cosines, best.x) / scattered - 1))

# Rough check of the chosen density: 2 g/cm^3 and F/C = 1.2
rough_density = 2 * constants.N_A * 1.2 / (12.011 + 1.2 * 18.998) * 1e-21

print(f"F density {density:.0f} nm^-3; rough film estimate "
      f"{rough_density:.1f} nm^-3")
print(f"edge {edge_depth} nm, width {edge_width} nm, lambda {attenuation} nm")
print(f"F 1s kinetic energy, rough: {1487 - 688} eV")
print(f"noise {100*noise_level:.0f} %, {len(angles)} angles, "
      f"{layers} layers of {h} nm, {draws} draws")
print("angle deg: clean / noisy signal nm^-3 (two angles per line)")
noisy = data_sets[0] * sigma
for i in range(0, len(angles), 2):
    print("  ".join(f"{angles[k]:2d}: {clean[k]:.3f} / {noisy[k]:.3f}"
                    for k in (i, i + 1)))
print(f"largest layer-grid signal error {100*grid_error:.3f} %")
print(f"1% modulation limit: w = {w_limit:.3f}, depth factor per period "
      f"{np.exp(2*np.pi/w_limit):.2f}")
for n in layer_counts:
    print(f"unregularised rms noise, {n:2d} layers: "
          f"{raw_scatter[n]:.3e} nm^-3")
print(f"4 layers, sampled rms noise: {sampled_scatter:.3e} nm^-3")
print(f"noise-free control error: {float(control_error):.1e} nm^-3")
print("z nm | truth | raw | nonneg only | Tikhonov | mean | sd (nm^-3)")
for j in range(layers):
    print(f"{centres[j]:.2f} {truth[j]:6.2f} {raw_profile[j]: .2e} "
          f"{free_fits[0, j]:7.2f} {estimates[0, j]:6.2f} "
          f"{mean_profile[j]:6.2f} {scatter[j]:5.2f}")
print(f"alpha, first draw {alpha0:.3e}, median {np.median(alphas):.3e} nm^7")
print(f"mean excess misfit of truth {np.mean(truth_excess):.2f}; "
      f"allowance {allowance:.1f}")
print(f"rms error nm^-3: Tikhonov {rms_error(estimates):.2f}, "
      f"nonneg only {rms_error(free_fits):.2f}")
print(f"without sign constraint: rms error {rms_error(plain):.2f} nm^-3, "
      f"negative in {100*np.mean(plain.min(axis=1) < 0):.0f} % of draws")
print(f"rms bias {rms_error(mean_profile):.2f}, rms scatter "
      f"{np.sqrt(np.mean(scatter**2)):.2f} nm^-3")
print(f"worst gain per unit scaled noise: raw {raw_gain:.2e}, "
      f"Tikhonov bound {1/np.sqrt(h_min):.2f} nm^-3")
print(f"largest observed fraction of stability bound {stability_ratio:.3f}")
print(f"largest change on 48-layer grid {grid_change:.2f} nm^-3")
print(f"dose nm^-2: true {true_dose:.2f}, first {doses[0]:.2f}, "
      f"mean {doses.mean():.2f}, sd {doses.std(ddof=1):.2f}")
print(f"mean depth nm: true {true_depth:.3f}, first {mean_depths[0]:.3f}, "
      f"mean {mean_depths.mean():.3f}, sd {mean_depths.std(ddof=1):.3f}")
print(f"lambda +10 %: dose x {dose_ratio:.3f}, mean depth x {depth_ratio:.3f}")
print(f"acceptance +-5 deg: largest signal change {100*acceptance_error:.2f} %")
print(f"scattering, albedo {albedo}: fitted lambda {best.x:.3f} nm, "
      f"remaining error {100*scattering_error:.2f} %")
print("PASS")
```

It prints:

```
F density 40 nm^-3; rough film estimate 41.5 nm^-3
edge 2.5 nm, width 0.3 nm, lambda 2.5 nm
F 1s kinetic energy, rough: 799 eV
noise 1 %, 14 angles, 12 layers of 0.5 nm, 150 draws
angle deg: clean / noisy signal nm^-3 (two angles per line)
 0: 24.932 / 24.842   5: 24.986 / 25.287
10: 25.151 / 25.503  15: 25.429 / 25.510
20: 25.824 / 25.931  25: 26.341 / 26.212
30: 26.988 / 26.742  35: 27.775 / 27.524
40: 28.709 / 28.422  45: 29.801 / 30.078
50: 31.057 / 31.039  55: 32.476 / 32.517
60: 34.041 / 33.823  65: 35.702 / 35.314
largest layer-grid signal error 0.235 %
1% modulation limit: w = 3.954, depth factor per period 4.90
unregularised rms noise,  2 layers: 9.029e-01 nm^-3
unregularised rms noise,  3 layers: 1.036e+01 nm^-3
unregularised rms noise,  4 layers: 1.729e+02 nm^-3
unregularised rms noise,  6 layers: 1.661e+05 nm^-3
unregularised rms noise, 12 layers: 1.822e+18 nm^-3
4 layers, sampled rms noise: 1.721e+02 nm^-3
noise-free control error: 1.6e-62 nm^-3
z nm | truth | raw | nonneg only | Tikhonov | mean | sd (nm^-3)
0.25  39.98  9.34e+14    0.00  42.69  42.59  3.19
0.75  39.87 -1.38e+16  123.48  39.22  40.36  2.46
1.25  39.32  9.20e+16   42.49  34.09  35.54  4.40
1.75  36.69 -3.69e+17    0.00  28.39  29.05  2.64
2.25  27.52  9.86e+17    0.00  22.79  22.17  2.03
2.75  12.48 -1.84e+18    0.00  17.67  16.04  2.74
3.25   3.31  2.46e+18    0.00  13.18  11.06  3.18
3.75   0.68 -2.34e+18    0.00   9.41   7.35  2.59
4.25   0.13  1.56e+18    0.00   6.34   4.56  1.99
4.75   0.02 -6.91e+17    0.00   3.93   2.58  1.35
5.25   0.00  1.84e+17    0.00   2.12   1.25  0.81
5.75   0.00 -2.22e+16   76.72   0.83   0.42  0.36
alpha, first draw 1.143e-01, median 1.106e-01 nm^7
mean excess misfit of truth 3.85; allowance 3.0
rms error nm^-3: Tikhonov 5.25, nonneg only 32.85
without sign constraint: rms error 5.81 nm^-3, negative in 27 % of draws
rms bias 4.60, rms scatter 2.54 nm^-3
worst gain per unit scaled noise: raw 6.31e+18, Tikhonov bound 3.66 nm^-3
largest observed fraction of stability bound 0.300
largest change on 48-layer grid 0.31 nm^-3
dose nm^-2: true 100.00, first 110.33, mean 106.49, sd 3.58
mean depth nm: true 1.309, first 1.685, mean 1.566, sd 0.128
lambda +10 %: dose x 1.095, mean depth x 1.082
acceptance +-5 deg: largest signal change 0.09 %
scattering, albedo 0.1: fitted lambda 2.588 nm, remaining error 0.64 %
PASS
```
